# Why a Heated SiC Grating Emits Narrow Infrared Lobes

## Definitions and the model

A SiC surface has the profile $z=s(x)=a\cos(2\pi x/\Lambda)$, with vacuum above it and grooves along $y$. The crystal has one uniform temperature, and we observe in the $xz$ plane at angle $\theta$ from the normal. In p polarization the magnetic field is $H\hat{\mathbf y}$.

Fields vary as $e^{-i\omega t}$, and $k_0=2\pi/\lambda$. In equations, lengths are measured in $1/k_0$ and wave numbers in $k_0$, unless $k_0$ is written out. Thus a wave leaving at $\theta$ has $\beta=\sin\theta$ along $x$. The grating wave number is $g=\lambda/\Lambda$. With suitable field units, Maxwell's equations are

$$\nabla\times\mathbf E=i\mathbf H,\qquad \nabla\times\mathbf H=-i\varepsilon\mathbf E+\mathbf J .$$

The vertical wave numbers are $p=\sqrt{1-\beta^2}$ in vacuum and $q=\sqrt{\varepsilon-\beta^2}$ in SiC, with roots chosen so that waves leave the surface or decay away from it.

The permittivity is that of one lattice oscillator,

$$\varepsilon=\varepsilon_\infty\left[1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2-\omega^2-i\gamma\omega}\right],$$

with rough typical values $\varepsilon_\infty=6.7$, $\omega_T=793$, $\omega_L=969$ and $\gamma=4.8$ cm⁻¹. At 880 cm⁻¹ ($\lambda=11.364$ µm) the fraction is $310112/(-145551-4224i)=-2.129+0.062i$, so $\varepsilon=-7.563+0.414i$. The period is 6.4 µm, which gives $g=1.7756$.

## What randomness removes

The medium responds locally and isotropically. The fluctuation-dissipation theorem then gives, at one frequency,

$$\langle J_i(\mathbf r)J_j^*(\mathbf r')\rangle=C(\omega,T)\,\mathrm{Im}\,\varepsilon\;\delta_{ij}\,\delta(\mathbf r-\mathbf r').$$

Let $A_i(\mathbf r)$ be the wave amplitude sent in the chosen direction by a unit current at $\mathbf r$. The total amplitude is $\int A_iJ_i\,d^3r$, summed over $i$. Its mean square contains a double integral, which the delta function reduces to

$$\langle|A|^2\rangle=C\,\mathrm{Im}\,\varepsilon\int\sum_i|A_i(\mathbf r)|^2\,d^3r .$$

Different currents do not interfere on average. But $A_i$ is the complete field of one current, including everything that this current excites along the surface. Interference within that field survives. If the individual patterns peak at the same angle, their sum of positive intensities peaks there too.

## From one current to emissivity

A direction in the $xz$ plane selects the part of the current that is uniform along $y$, so each elementary source may be treated as a line current. To find its amplitude, take two sources and their fields. Maxwell's equations give

$$\nabla\cdot(\mathbf E_1\times\mathbf H_2-\mathbf E_2\times\mathbf H_1)=\mathbf J_1\cdot\mathbf E_2-\mathbf J_2\cdot\mathbf E_1,$$

because the terms in $\mathbf H_1\cdot\mathbf H_2$ and $\varepsilon\mathbf E_1\cdot\mathbf E_2$ cancel. With a vanishingly small loss in the vacuum, the outer surface integral is zero. Hence $\int\mathbf J_1\cdot\mathbf E_2=\int\mathbf J_2\cdot\mathbf E_1$.

Let source 1 be a unit line current along $\mathbf u$ at $\mathbf r_0$ in SiC. Let source 2 be a sheet $\hat{\mathbf x}e^{i\beta x}\delta(z-h)$ in vacuum. Across the sheet $H$ jumps by $-e^{i\beta x}$, while $E_x$ is continuous. The sheet therefore sends down a wave of magnetic amplitude $\tfrac12$. If $\boldsymbol{\mathcal E}$ is the full electric field produced by a downward wave of unit magnetic amplitude, the left side is $\tfrac12e^{iph}\,\mathbf u\cdot\boldsymbol{\mathcal E}(\mathbf r_0)$.

On the right, the factor $e^{i\beta x}$ selects the component $-\beta$ of the field of source 1. An upward vacuum wave has $E_x=pH$, so the right side is $pA(-\beta)e^{iph}$. Therefore

$$A(-\beta)=\frac{\mathbf u\cdot\boldsymbol{\mathcal E}(\mathbf r_0)}{2p}.$$

A current radiates strongly in a direction if a wave arriving from that direction produces a strong field at the current. For four $x$-directed line currents 0.8 µm below the mean surface, a direct source calculation agrees with this relation to a relative error of $10^{-8}$.

The upward power per unit $\beta$ is proportional to $p|A|^2$, hence to $|\boldsymbol{\mathcal E}|^2/p$. Per unit surface area, the power sent into $d\theta$ is proportional to radiance times $\cos\theta\,d\theta=d\beta$, so the power per unit $\beta$ is already proportional to radiance. Summing over all currents gives

$$e(\theta)=\frac1{\cos\theta}\left\langle\int_{-\infty}^{s(x)}\mathrm{Im}\,\varepsilon\,|\boldsymbol{\mathcal E}|^2dz\right\rangle_x=1-\sum_lR_l .$$

The second equality is energy conservation: the incident flux is $\tfrac12\cos\theta$, the dissipation density is $\tfrac12\mathrm{Im}\,\varepsilon|\boldsymbol{\mathcal E}|^2$, and $R_l$ is the fraction of power reflected into order $l$. The remaining constant contains neither shape nor material. Comparison with a perfectly absorbing surface fixes it, so $e$ is the emissivity. This is Kirchhoff's law for one direction and polarization. It requires uniform temperature and a reciprocal medium.

## The coherent wave on the flat surface

Without a source, the $x$ component of the second Maxwell equation gives $E_x=-(i/\varepsilon)\partial_zH$. Take $H=e^{i\beta x+ipz}$ above and $H=e^{i\beta x-iqz}$ below. Continuity of $H$ is satisfied, and continuity of $E_x$ demands

$$p=-q/\varepsilon,\qquad\text{or}\qquad \varepsilon p+q=0 .$$

Squaring gives $\varepsilon^2(1-\beta^2)=\varepsilon-\beta^2$, so $\beta^2(\varepsilon^2-1)=\varepsilon(\varepsilon-1)$ and

$$\beta=n=\sqrt{\frac{\varepsilon}{\varepsilon+1}} .$$

Squaring can add a false root. For real $\varepsilon<-1$, the decaying roots are $p=i/\sqrt{|1+\varepsilon|}$ and $q=i|\varepsilon|/\sqrt{|1+\varepsilon|}$, which satisfy the original equation. For real positive $\varepsilon$, both roots are positive and it fails. The bound wave, the surface phonon polariton, therefore needs a permittivity below $-1$. With these oscillator values and small loss, that range runs from $\omega_T$ to about 948 cm⁻¹, short of $\omega_L$.

Write $n=n'+in''$. Since $n^2=1-1/(1+\varepsilon)$,

$$n''=\frac{\mathrm{Im}\,\varepsilon}{2n'|1+\varepsilon|^2}.$$

For the example $n'=1.0732$ and $n''=0.00446$. The intensity decay length $1/(2k_0n'')$ is 203 µm, or about 32 periods. This long-range order comes from the response of the surface, even though the sources have none.

It can be seen in the correlation along $x$, at height $h$, of the part of $H$ that is uniform along $y$. (Between two single points, waves in all directions along the surface contribute, and the correlation falls faster.) The currents are statistically uniform along $x$, so different $\beta$ components are uncorrelated, and the correlation is the Fourier integral of a spectrum $S(\beta)$. By the reciprocity result, $S$ is the dissipation caused by a downward wave, divided by $4|p|^2$. With the reflection coefficient $r=(\varepsilon p-q)/(\varepsilon p+q)$, twice the downward flux is

$$\mathrm{Re}\,[p(1-r)(1+r^*)]=\begin{cases}p(1-|r|^2),&\beta<1\\ 2|p|\,\mathrm{Im}\,r,&\beta>1.\end{cases}$$

Dropping the common factor 4 gives $S=(1-|r|^2)/p$ for $\beta<1$ and $S=2\,\mathrm{Im}\,r\,e^{-2|p|h}/|p|$ for $\beta>1$. The denominator of $r$ vanishes at $\beta=n$. For small loss, $\mathrm{Im}\,r$ is therefore nearly a Lorentzian of half-width $n''$, and

$$\int_{-\infty}^{\infty}\frac{n''e^{i\beta\rho}}{(\beta-n')^2+n''^2}d\beta=\pi e^{in'\rho-n''\rho}.$$

The full integral at $h=1$ µm gives an oscillation index of 1.0731 and a decay index of 0.00446, in agreement with $n$. Near a separation of 181 µm, about 16 wavelengths, the largest correlation is 0.630 of its value at zero separation. At 1100 cm⁻¹, where $\mathrm{Re}\,\varepsilon>0$, it is 0.016 at the same number of wavelengths.

## How the grating turns coherence into direction

A flat surface cannot radiate this wave, because $n'>1$ while a vacuum wave needs $|\beta|<1$. On the grating, let the wave launched to the right by one current have index $\nu+i\Gamma$. It reaches successive grooves with a regular phase, and each groove scatters a little of it. With $d=2\pi/g$ the period in units of $1/k_0$, the contributions in direction $\beta$ add to

$$\sum_{j=0}^{\infty}e^{ijd(\nu-\beta+i\Gamma)}=\frac1{1-e^{id(\nu-\beta+i\Gamma)}} .$$

This is large when $d(\nu-\beta)$ is a multiple of $2\pi$, hence at $\beta=\nu-Ng$ with integer $N$. The left-going wave gives the opposite sign. For vanishing corrugation $\nu\to n'$, so

$$\boxed{\sin\theta=\pm n'+m\lambda/\Lambda,\qquad|\sin\theta|<1}$$

with integer $m$. The position and random phase of the current multiply the whole sum by a common factor. Its modulus does not depend on $\beta$, so the peak of this sum stays at the same angle. One random current thus drives a phased array about as long as the polariton decay length.

In the example $1.7756-1.0732=0.7024$, hence $\theta=44.62^\circ$, with a mirror lobe at $-44.62^\circ$. No other integer gives $|\sin\theta|<1$. The right-going polariton feeds the lobe on the left.

For finite corrugation, the fields are written as outgoing waves with $\beta_l=\beta+lg$, and $H$ and $(1/\varepsilon)\partial_NH$ are matched on $z=s(x)$, where $N$ is the surface normal. This Rayleigh expansion is valid for a sinusoid with $2\pi a/\Lambda<0.448$. Of the amplitudes on a 0.01 µm grid, $a=0.18$ µm gives the highest peak; there $2\pi a/\Lambda=0.177$. The lobe lies at $44.60^\circ$ with emissivity 1.000. The volume sum over currents also gives 1.000.

The four buried currents, spaced a quarter period apart, peak separately at 44.8°, 44.6°, 44.4° and 44.6°. Between 20° and 50° each pattern has a peak roughly 10 or more times its median. Under a flat surface the ratio is at most 1.06.

Such currents were also placed in 60 periods with independent random amplitudes. The mean intensity over 3000 draws follows the sum of separate intensities, with a largest relative deviation of 6.5% over the scanned angles. The expected standard deviation at one angle is $1/\sqrt{3000}=1.8\%$. The largest deviation over a whole scan is naturally greater, typically about 4.5% here. A value as large as 6.5% is unusual, with a chance of about one in forty. The lobe survives the averaging because it is already present in each term.

## Width and height of a lobe

Let $\delta=\sin\theta-\sin\theta_0$ be the distance from resonance. Split the mode loss into $\Gamma=\Gamma_i+\Gamma_r$, for heating of the crystal and radiation. At the lobe the specular beam is the one open reflection channel.

Near resonance its amplitude is a background $r_b$ times a ratio with one zero and one pole. In a lossless crystal its modulus must be one for every real $\delta$, so the zero is the complex conjugate of the pole:

$$r_0=r_b\frac{\delta-i\Gamma_r}{\delta+i\Gamma_r}.$$

The pole lies at $\delta=-i\Gamma_r$ because the resonant value of $\beta$ is $g$ minus the mode index. Now add a small $\mathrm{Im}\,\varepsilon$. For shallow grooves both pole and zero follow $g-n(\varepsilon)$ to leading order, and $dn/d\varepsilon=1/[2n(\varepsilon+1)^2]$ is positive for real $\varepsilon<-1$. Both therefore move by $-i\Gamma_i$:

$$|r_0|^2=|r_b|^2\frac{\delta^2+(\Gamma_r-\Gamma_i)^2}{\delta^2+(\Gamma_r+\Gamma_i)^2}.$$

Setting $|r_b|=1$ and subtracting from one leaves

$$e\simeq\frac{4\Gamma_i\Gamma_r}{\delta^2+\Gamma^2}.$$

The peak reaches one when $\Gamma_i=\Gamma_r$. With weaker radiation the polariton dies as heat before it escapes; with stronger radiation it leaves before the crystal's currents can feed it fully. The full width at half maximum is $2\Gamma$ in $\sin\theta$. Since $d(\sin\theta)=\cos\theta\,d\theta$,

$$\Delta\theta=\frac{2\Gamma}{\cos\theta}=\frac{\lambda}{2\pi L\cos\theta},\qquad L=\frac1{2k_0\Gamma}.$$

The complex pole of the grating gives $\Gamma=0.00893$, and the same calculation with $\mathrm{Im}\,\varepsilon=0$ gives $\Gamma_r=0.00448$. The difference is $\Gamma_i=0.00445$, so the predicted peak is 1.000. On the grating $L=101$ µm, or 15.8 periods. The predicted width is $2(0.00893)/\cos44.60^\circ=0.0251$ rad, or 1.44°.

The full solution gives 1.51°. The background accounts for the difference. A flat surface has p emissivity 0.047 at this angle, so $|r_b|^2=0.953$. Half height then requires $1-0.953(1-x)=0.5$, where $x$ is the Lorentzian. This gives $x=0.475$ and multiplies the width by $\sqrt{1/x-1}=1.05$.

At half the corrugation amplitude, the scattered field is about halved and $\Gamma_r$ falls to about a quarter. With $\Gamma_r=\Gamma_i/4$ the peak formula gives 0.64. The calculated rates give 0.642 and the full solution 0.658.

In s polarization the surface has no corresponding bound wave, and the same grating has emissivity at most 0.035 between 0° and 50°.

## Where phase matching holds and where it fails

Corrugation moves the complex pole away from $g-n$. The distance is $1.24\times10^{-4}$ at $a=0.03$ µm and $4.96\times10^{-4}$ at 0.06 µm, a ratio of four, as expected for a second-order effect. Extrapolation to 0.18 µm gives $36(1.24\times10^{-4})=0.0045$, which nearly equals $\Gamma_r$. The displacement is thus mostly radiative loss, which explains why the lobe angle hardly moves in this example.

With the profile held fixed, frequency steers the lobe:

| Frequency (cm⁻¹) | Matched angle | Full solution | Peak |
|---|---:|---:|---:|
| 860 | 50.60° | 50.60° | 0.979 |
| 880 | 44.62° | 44.60° | 1.000 |
| 900 | 37.71° | 37.66° | 0.966 |

As frequency rises, $\lambda/\Lambda$ falls and $n'$ grows, and both reduce $\sin\theta$. A detector that accepts this whole band sees a fan about 13° wide. The narrow lobe belongs to a narrow frequency interval.

The period sets two limits. At 880 cm⁻¹, a period below $\lambda/(1+n')=5.48$ µm makes $g-n'>1$, and no matched angle exists. Just below this period, only a tail of the resonance remains at large angles: the largest p emissivity beyond 65° is about 0.17 at a period of 5.475 µm and 0.07 at 5.40 µm, against 0.06 for the flat surface. At $\Lambda=\lambda/n'=10.59$ µm, the lobes of the right- and left-going polaritons meet at the normal. The grating can then couple the two waves, and the one-pole formula no longer applies. It also needs revision near $\sin\theta=g-1$, where a second reflected order opens. As $\mathrm{Re}\,\varepsilon$ approaches $-1$, the growing $n''$ destroys the long coherence.

## The hot crystal and the real device

Etched SiC gratings with periods of several micrometres and depths of a few tenths of a micrometre are the real case behind these numbers. The model's peak-to-trough depth is 0.36 µm. At the same depth, another groove profile generally has a different first Fourier component, which changes $\Gamma_r$ and hence the best depth. The numbers also depend on the rough oscillator values. At the same depth, a damping of 2.5 cm⁻¹ gives a peak of 0.90 and a width of 1.1°, and a damping of 8 cm⁻¹ gives 0.94 and 2.1°. Other typical choices, with $\varepsilon_\infty$ from 6.5 to 6.56, $\omega_T$ up to 797 and $\omega_L$ up to 972 cm⁻¹, move the lobe by −0.2° to +0.3°.

At 600 K, half the blackbody spectral radiance times the peak emissivity is 43 W/(m² sr µm). This uses the oscillator values above without thermal changes. As a rough allowance for heating, lower both phonon frequencies by 8 cm⁻¹ and double the damping. The lobe moves to 43.3°, widens to 2.9°, and its peak falls to 0.87, which lowers the peak radiance by 13 to 14%. This is the largest angular correction examined, so a prediction to better than a degree needs optical constants measured at the operating temperature.

The other effects were estimated separately:

- Phonons along an optic axis normal to the surface, lowered by 9 cm⁻¹ (transverse) and 5 cm⁻¹ (longitudinal), shift the lobe by −0.13°.
- A thermal strain of $1.2\times10^{-3}$ shifts it by −0.17°.
- Across a spectrometer bandwidth of 2 cm⁻¹ the lobe centre moves by 0.62°. Averaged evenly over this band, the lobe widens by only about 0.13° and its peak falls to about 0.95.
- A grating 5 mm long has a diffraction pattern about 0.18° from centre to first zero. Convolved with the much wider lobe, it broadens the lobe by less than 0.1° and lowers its peak to about 0.96.
- For a direction 2° out of the $xz$ plane, the value of $\arcsin\beta$ at the lobe rises by 0.05°, where $\beta$ is still the wave number along $x$.

Free carriers, roughness, groove errors and temperature gradients are left out. Extra absorption or scattering shortens the polariton's path and broadens the lobe. The main computed values are in the numerical output below.

## Values computed for the example and the checks

```
SiC eps_inf 6.7, TO 793, LO 969, damping 4.8 cm^-1
frequency 880 cm^-1, wavelength 11.364 um
period 6.4 um, wavelength/period 1.7756
permittivity -7.563 + 0.414 i
flat polariton index 1.0732 + 0.00446 i
flat intensity decay length 202.8 um
correlation: index 1.0731, decay index 0.00446
correlation height 1.0 um, distance from 181 um
degree of correlation at 880 cm^-1: 0.630
degree of correlation at 1100 cm^-1: 0.0162
chosen corrugation amplitude 0.18 um
Rayleigh parameter 2 pi a/period 0.177
phase-matched sin(theta) 0.7024
phase-matched angle 44.62 deg
full-solution lobe angle 44.60 deg
peak emissivity, p polarization 1.0000
volume sum over currents 1.0000
flat-surface p emissivity at lobe 0.0467
largest s emissivity, 0 to 50 deg 0.0347
Gamma total 0.00893, radiative 0.00448
Gamma ohmic by difference 0.00445
peak emissivity from Gammas 1.0000
half amplitude: peak 0.658, from Gammas 0.642
lobe full width 1.51 deg, from Gamma 1.44 deg
decay length on grating 101.2 um
decay length in periods 15.8
single-current peaks (deg): [44.8 44.6 44.4 44.6]
source depth 0.8 um, reciprocity error 1.0e-08
peak/median: grating at least 10.0
peak/median: flat at most 1.06
random ensemble: 3000 draws, 60 periods
ensemble largest relative deviation 0.065
pole error at 0.03, 0.06 um: 1.24e-04, 4.96e-04
angle shift at 0.03 um amplitude 0.000 deg
860 cm^-1: matched 50.60 deg, full 50.60 deg, peak 0.979
880 cm^-1: matched 44.62 deg, full 44.60 deg, peak 1.000
900 cm^-1: matched 37.71 deg, full 37.66 deg, peak 0.966
orders 8 to 11: angle 2.8e-14 deg
orders 8 to 11: peak 2.0e-15
p radiance at 600 K: 43.35 W/(m^2 sr um)
hot crystal: phonons -8 cm^-1, damping x 2
hot lobe 43.31 deg, width 2.89 deg
hot peak emissivity 0.865
axis phonon offsets TO -9, LO -5 cm^-1
anisotropy angle shift -0.126 deg
thermal strain 1.2e-03, angle shift -0.171 deg
bandwidth 2 cm^-1, angle spread 0.62 deg
grating 5 mm, diffraction width 0.183 deg
tilt 2 deg, angle shift 0.046 deg
```
